# Why quantum-well Auger recombination can lose its kinetic threshold

A laser model that gives quantum-well Auger recombination the activation energy of a momentum-conserving process can be badly wrong about temperature. In the 7 nm well treated below, the activation factor for a final state in the ground subband rises 1369-fold between 200 and 400 K. For nondegenerate carriers, the heavy-hole coefficient calculated for the open continuum channel rises by a factor of 1.8 with parabolic bands, and by about 8 in a rough nonparabolic estimate. The difference comes from the excited electron: above the barrier edge, its perpendicular motion can absorb the released energy while all in-plane momenta are zero.

## Where the threshold goes

Consider the process in which electron 2 fills a hole and electron 1 takes up the energy. The bands are parabolic, the conduction mass $m_e$ is the same in well and barrier, and the in-plane hole mass is $m_h$. All initial carriers occupy the ground subbands, with confinement energies $e_1$ and $h_1$. Electron energies are counted from the conduction edge of the well, and $V_0$ is the barrier edge.

Let $K$ be the total initial in-plane kinetic energy. The recombining pair releases $E_g+e_1+h_1$ plus its kinetic energy, and electron 1 already has $e_1$ plus its own. The excited electron therefore has energy $E_0+K$, where

$$E_0=E_g+2e_1+h_1 .$$

A hole of wave vector $\mathbf k_h$ is an empty valence state at $-\mathbf k_h$, so in-plane conservation gives the excited electron $\mathbf Q=\mathbf k_1+\mathbf k_2+\mathbf k_h$. The energy left for perpendicular motion is

$$E_z=E_0+K-\frac{\hbar^2Q^2}{2m_e}.$$

If the final state is a subband $E_n<E_0$, then $E_z=E_n$. With $\Delta=E_0-E_n$ this means $\hbar^2Q^2/2m_e=K+\Delta$. At fixed $\mathbf Q$, $K$ is smallest when all three carriers share one velocity, so $K\ge\hbar^2Q^2/2M$ with $M=2m_e+m_h$. Hence $K\ge(m_e/M)(K+\Delta)$, or

$$K_{\min}=\Delta\,\frac{m_e}{m_e+m_h}.$$

If $E_n>E_0$, the cheapest choice is $Q=0$ and $K_{\min}=E_n-E_0$. In bulk the first argument applies to three-dimensional momenta, with $\Delta$ replaced by $E_g$.

A continuum state needs only $E_z\ge V_0$. If $E_0>V_0$, this holds at $K=Q=0$, so the kinetic threshold is zero. If $E_0<V_0$, reaching the continuum costs $V_0-E_0$.

The thermal average shows the same change. For Boltzmann carriers write $K=A+B$, where $B=\hbar^2Q^2/2M$ belongs to the common motion and $A$ to the relative motion. $B$ has two quadratic degrees of freedom and density $e^{-B/k_BT}/k_BT$. $A$ has four, and density $Ae^{-A/k_BT}/(k_BT)^2$. With $r=M/m_e-1=(m_e+m_h)/m_e$, energy conservation reads $\Delta+A-rB=0$. Integrating over $B$ first,

$$\langle\delta(\Delta+A-rB)\rangle=\int_0^\infty\! dA\,\frac{Ae^{-A/k_BT}}{(k_BT)^2}\,\frac{e^{-(\Delta+A)/rk_BT}}{rk_BT}
=\frac{e^{-\Delta/rk_BT}}{rk_BT(1+1/r)^2}.$$

The exponent is $-K_{\min}/k_BT$. For a continuum final state there is a further integral over $E_z$. It removes the delta function and leaves the squared amplitude at $E_z=E_0+A-rB$. If $E_0>V_0$, there is no activation factor.

## Does an open channel have a finite rate?

Kinematics permits the transition; the Coulomb amplitude decides its strength. Let $\varphi_e,\varphi_h$ be the initial envelopes, $F=\varphi_e\varphi_h$, and $\psi_f$ the final state, normalized per unit energy. All are real. The permittivity $\varepsilon$ is uniform.

Conduction and valence Bloch functions are orthogonal, so a constant potential does not connect them. To leading order a slowly varying potential $U$ does so through $\mathbf d\cdot\nabla U$, where $\mathbf d$ is the interband matrix element of position. The recombining pair thus acts as the charge distribution of a dipole layer, $-\nabla\cdot(\mathbf dFe^{i\mathbf q\cdot\mathbf r})$, with $\mathbf q=\mathbf k_2+\mathbf k_h$. The in-plane Fourier transform of the Coulomb energy is $e^2e^{-q|z-z'|}/2\varepsilon q$. Integrating the $z$ derivative by parts gives a factor $q\,\mathrm{sgn}(z-z')$, so electron 1 feels

$$U_q(z)=\frac{e^2}{2\varepsilon}\int dz'F(z')\left[d_z\,\mathrm{sgn}(z-z')-i\hat{\mathbf q}\cdot\mathbf d_\parallel\right]e^{-q|z-z'|}.$$

As $q\to0$, the $z$ part tends to $(e^2d_z/\varepsilon)I(z)$ with $I(z)=\int_0^zF\,dz'$, because $F$ is even. It can excite an odd continuum state at zero in-plane momentum.

The in-plane part behaves differently. Expand $e^{-q|z-z'|}\simeq1-q|z-z'|$. The constant term multiplies $\int\psi_f\varphi_e\,dz$, which vanishes because both are eigenstates of the same Hamiltonian. What remains is proportional to $q$.

A light hole has a $z$ dipole, so its coefficient can stay finite at zero temperature. A pure heavy hole has an in-plane dipole only, and its rate is proportional to $q^2$. Since

$$\langle q^2\rangle=\langle k_2^2\rangle+\langle k_h^2\rangle=\frac{2(m_e+m_h)k_BT}{\hbar^2},$$

its coefficient begins linearly in $T$ for Boltzmann carriers. Loss of the kinetic threshold therefore does not by itself guarantee a finite coefficient in the nondegenerate limit $T\to0$. At fixed density, Fermi motion eventually keeps $\langle q^2\rangle$ finite.

## How the interfaces supply momentum

The light-hole amplitude at $q=0$ contains $J=\int\psi_f\varphi_eI\,dz$. In the well, $\varphi_e\propto\cos k_ez$ and $\varphi_h\propto\cos k_hz$, where $k_h$ now denotes the perpendicular wave number. Their product contains $\cos(k_e\pm k_h)z$. Integrating, then multiplying by $\cos k_ez$, gives sines with wave numbers $P=2k_e+k_h$, $2k_e-k_h$ and $k_h$. In the barrier, $\varphi_eI$ is a sum of decaying exponentials.

In each layer solve $(H-E)\chi=\varphi_eI$, where $H$ is the perpendicular conduction Hamiltonian and $H\psi_f=E\psi_f$. Build $\chi$ from the same sines or exponentials as the source. With $E=\hbar^2k_f^2/2m_e$, each sine in the well becomes

$$\sin Pz\;\longrightarrow\;\frac{2m_e}{\hbar^2}\,\frac{\sin Pz}{P^2-k_f^2}.$$

An exponential $e^{-\kappa z}$ in the barrier is divided by $V_0-\hbar^2\kappa^2/2m_e-E$. For one layer, integration by parts gives

$$\int\psi_f(H-E)\chi\,dz=-\frac{\hbar^2}{2m_e}\left[\psi_f\chi'-\psi_f'\chi\right]_{\text{ends}} .$$

At $z=0$ both functions are odd and the bracket vanishes; at infinity $\chi$ vanishes. The interface at $L/2$ is the upper end of the well and the lower end of the barrier, so the two layers enter with opposite signs. The other half of the structure doubles the result:

$$J=\frac{\hbar^2}{m_e}\left\{\psi_f[\chi']-\psi_f'[\chi]\right\}_{z=L/2},$$

where the square brackets are jumps, outside minus inside. For barrier wave numbers from 0.03 to 2.1 nm$^{-1}$, this agrees with direct integration to $4\times10^{-5}$ of the largest amplitude.

The formula separates two roles of the interfaces. By confining the carriers they create standing waves that already contain perpendicular momentum, up to $2k_e+k_h$. The jumps then allow a transition when this differs from $k_f$. The condition $k_f=2k_e+k_h$ is the bulk conservation law for the perpendicular component. The apparent pole there cancels, since the integral defining $J$ is finite.

## How large the effect is

The example is a 7 nm InGaAs well between InP barriers, with rough typical parameters: $E_g=0.74$ eV, $V_0=0.25$ eV, $m_e=0.043m_0$ and $m_h=0.10m_0$, the latter used in the plane for both hole types. The valence barrier is 0.36 eV, the hole masses along $z$ are $0.38m_0$ (heavy) and $0.052m_0$ (light), and the relative permittivity is 11.6. The confinement energies are $e_1=72.6$ meV and, for heavy holes, $h_1=15.2$ meV. Then

$$E_0=0.740+2(0.0726)+0.0152=0.900\ \text{eV},$$

which is 0.65 eV above the barrier edge. If the only final state were the subband $e_1$, the threshold would be

$$K_{\min}=(0.900-0.073)\frac{0.043}{0.143}=0.249\ \text{eV},$$

with an activation factor of $6.6\times10^{-5}$ at 300 K.

Fermi's golden rule gives the rate per area as $C_{2D}n^2p$, with electron and hole sheet densities $n$ and $p$, and

$$C=L^2C_{2D}=L^2\frac{2\pi}{\hbar}\left\langle|\langle\psi_f|U_q|\varphi_e\rangle|^2\right\rangle .$$

The average covers spins and, in the table below, Boltzmann-distributed momenta. The dipole scale is $d_0=\sqrt{\hbar^2E_P/2m_0}/E_g=1.32$ nm for a Kane energy $E_P=25$ eV. Half the electron spins match a given hole component. The heavy-hole in-plane weight is therefore $\tfrac12\cdot\tfrac12d_0^2$. The light hole has a $z$ weight of $\tfrac12\cdot\tfrac23d_0^2$ and a smaller in-plane weight of $\tfrac12\cdot\tfrac16d_0^2$.

| Coefficient, $10^{-28}$ cm$^6$/s | 200 K | 300 K | 400 K |
|---|---|---|---|
| Heavy hole | 3.1 | 4.4 | 5.7 |
| Light hole, per light hole | 6.8 | 6.7 | 6.8 |

A light-hole in-plane mass of $0.15m_0$ changes the second row to 7.0, 7.2 and 7.4. The light-hole value at zero temperature is $6.9\times10^{-28}$ cm$^6$/s. This is a value per light hole: the light-hole level lies 58 meV beyond the heavy-hole level, so for nondegenerate carriers the light-hole population, and with it this contribution to the total rate, still freezes out on cooling. Near zero temperature, doubling $T$ multiplies the heavy-hole value by 1.998, as the linear law requires.

These coefficients omit interference between direct and exchange amplitudes. It affects only pairs of equal electron spin, which carry half the sum. Since $0\le|a-b|^2\le2(|a|^2+|b|^2)$, the total can change by at most half.

The in-plane source also contains the wave number $2k_e+k_h$: at small $q$ it involves $F$ integrated twice, which leaves $\cos(k_e\pm k_h)z$, multiplied by $\cos k_ez$. For heavy holes it is 0.96 nm$^{-1}$, close to the final wave number $k_f=1.01$ nm$^{-1}$. This near match does not produce a resonance. The well is too narrow to select one wave number. Other components contribute larger amplitudes, which largely cancel one another and the barrier part. At small $q$ the strength simply falls as $k_f$ grows from 0.6 to 1.4 nm$^{-1}$.

## What real wells change

The parabolic final state is a weak assumption. A nonparabolic estimate uses $E(1+\alpha E)=\hbar^2k^2/2m_e$ with $\alpha=(1-m_e/m_0)^2/E_g=1.24$ eV$^{-1}$. It raises $k_f$ by $\sqrt{1+1.24\times0.900}=1.45$, to about 1.47 nm$^{-1}$ for heavy holes. Evaluating the parabolic-model amplitude at the larger wave number, with the larger density of states, lowers the 300 K coefficients to about $4.7\times10^{-29}$ cm$^6$/s for heavy holes and $2.7\times10^{-29}$ cm$^6$/s for light holes; these values move by up to 3% with the numerical method. These are reductions by factors of 9 and 25, but they owe much to interference. As $q\to0$, the heavy- and light-hole amplitudes vanish at $k_f=1.45$ and 1.52 nm$^{-1}$, very near the wave numbers used here, 1.47 and 1.54 nm$^{-1}$. What remains at 300 K comes almost entirely from thermal momenta. The temperature dependence is therefore much stronger than in the table: between 200 and 400 K these coefficients rise about 8-fold for heavy holes and 5.5-fold for light holes. An Arrhenius fit to the heavy-hole values over this range would return about 70 meV although no threshold exists. Changing $\alpha$ by 20% changes these coefficients by factors of about 1.4 to 1.8. The channel remains without a threshold, but its magnitude is uncertain by an order of magnitude or more, and its temperature dependence is not fixed by the parabolic model.

Coefficients quoted for telecom laser material are very roughly $10^{-29}$ to $10^{-28}$ cm$^6$/s and may combine several processes. The parabolic result lies above that range and the nonparabolic estimate within it, which does not validate either. Split-off-band and phonon-assisted processes are absent here. So are satellite-valley final states, although $E_0$ lies about 0.4 eV above a rough L-valley energy.

The estimate has other limits:

- At $1.4\times10^{12}$ cm$^{-2}$ of each carrier, Fermi statistics raise the parabolic heavy-hole coefficient at 300 K to $6.7\times10^{-28}$ cm$^6$/s. They also weaken its temperature dependence: between 200 and 400 K it rises by a factor of 1.3 instead of 1.8. The lifetime at 300 K is $L^2/(Cn^2)=0.37$ ns.
- The dipole coupling is only a rough approximation here, since $d_0(k_e+k_h)\approx0.8$ for light holes is not small. A plane-wave Kane estimate reduces the squared interband coupling to about a half or a third for light holes, depending on the component, and to about 0.7 for heavy holes. The Bloch overlap of the excited electron with its initial state is taken as one here; the same estimate puts its square between 0.4 and 0.9.
- A barrier electron mass of $0.08m_0$, instead of the well value, multiplies the parabolic small-$q$ strength by 1.8 for heavy holes and 0.6 for light holes.
- Light-hole admixture has a perturbative weight of about 5% at thermal momentum. Its amplitude is linear in the in-plane hole momentum, so it changes the heavy-hole prefactor but not the initial power of $T$.
- The electron plasma energy, 78 meV at this density and at the rms momentum transfer for 300 K, is far below the transferred energy of 0.83 eV, so static screening would be the wrong correction.

## What to do about it

First compare $E_0$ with $V_0$. If $E_0>V_0$, do not assign the continuum channel an activation energy; calculate its amplitude with a realistic final-state dispersion.

Deep barriers restore a threshold, though not necessarily a useful one. With a 1.5 eV conduction barrier and the same width and hole level, $E_0=0.994$ eV and all three final subbands are bound. Their thresholds are 263, 158 and 21 meV. The last is below $k_BT$ at room temperature, so it suppresses little. A deep well helps kinetically only if no subband lies close to $E_0$.

In the parabolic model, width can matter more. With barriers and masses fixed, the parabolic light-hole coefficient at zero temperature falls from $6.9\times10^{-28}$ at 7 nm to $1.6\times10^{-28}$ at 10 nm and $5.0\times10^{-30}$ cm$^6$/s at 14 nm. Since $k_e$ and $k_h$ are each below $\pi/L$, the standing waves offer less momentum in a wider well, but interference matters as well. By the jump formula, the amplitude changes sign between 12 and 13 nm, so the 14 nm value lies just beyond a zero. At 16 nm the coefficient has risen again to $1.2\times10^{-29}$ cm$^6$/s. These widths therefore do not establish a scaling law. The emission wavelength changes too, and once higher subbands fill, these ground-subband values no longer describe the well.

Grading the interfaces is not a dependable remedy. For a potential step of the form $\tanh[(z-L/2)/w]$, the Fourier transform of the force is reduced by $x/\sinh x$, with $x=\pi wk/2$. At large $k$ this should govern the loss of transition strength. For light holes at $q=0$ and $w=0.6$ nm, the strength relative to sharp interfaces is 0.068 around $k=4$ nm$^{-1}$ and 0.0015 around 6.5 nm$^{-1}$. Both strengths are averaged over one interference oscillation in $k$, with a weight $k^9$ that removes the power law of the sharp case. Dividing the graded strength by $(x/\sinh x)^2$ at each $k$ before averaging leaves 1.9 and 1.6, so the law accounts for most of the 44-fold fall.

The device works at much smaller $k$. Near $E_0$, grading by 0.3 and 1.0 nm multiplies the strength by 1.06 and 1.37. Grading also reshapes the bound envelopes, and the calculation does not separate that effect from the softer step. Between 4 and 5 eV, 1.0 nm grading multiplies the mean strength by 2.7, but this ratio says little about grading: by the jump formula, the sharp-interface amplitude changes sign near 4.4 eV, so the strength it is compared with is unusually small. A graded design therefore needs its own amplitude calculation. The remaining values are in the numerical output.

## Calculated quantities

```
Well gap Eg (rough): 0.74 eV
Conduction barrier V0 (rough): 0.25 eV
Valence barrier (rough): 0.36 eV
Masses/m0 e, barrier e, in-plane h: 0.043, 0.08, 0.1
Hole masses/m0 along z HH, LH: 0.38, 0.052
Well width: 7.0 nm; optical permittivity: 11.6
Kane energy: 25.0 eV; dipole length d0: 1.319 nm
e1, e2: 72.6, 236.3 meV
h1 HH, LH: 15.2, 72.9 meV
Emission wavelength HH: 1.498 um
Excited energy E0 HH, LH: 0.9004, 0.9581 eV
E0(HH) above barrier edge: 0.6504 eV
Bulk threshold, isotropic hole mass 0.38: 75.22 meV
Threshold for final subband e1: 248.9 meV
Its activation factor at 300 K: 6.581e-05
Its activation ratio 400 K / 200 K: 1369
Deep-well barrier: 1.5 eV
Deep-well excited energy: 0.994 eV
Deep-well thresholds (meV): [263.  157.7  21.1]
HH k_f in well, 2k_e+k_h: 1.008, 0.962 1/nm
LH k_f in well, 2k_e+k_h: 1.040, 0.888 1/nm
Interface formula max error / max amplitude: 3.569e-05
Closure sum / expected: 1.005
C HH at 200, 300, 400 K: 3.086e-28, 4.416e-28, 5.669e-28 cm^6/s
C HH ratio 400 K / 200 K: 1.837
C LH at 200, 300, 400 K: 6.793e-28, 6.725e-28, 6.769e-28 cm^6/s
C LH ratio 400 K / 200 K: 0.9964
C LH at zero temperature: 6.884e-28 cm^6/s
C HH ratio on doubling T near zero: 1.998
C LH at zero T, width 10 nm: 1.556e-28 cm^6/s
C LH at zero T, width 14 nm: 4.958e-30 cm^6/s
Strength ratio near E0, grading 0.3 nm: 1.055
Strength ratio near E0, grading 1.0 nm: 1.373
Strength ratio at 4-5 eV, grading 1 nm: 2.677
Grading 0.6 nm, strength ratio at k=4.0, 6.5 1/nm: 6.772e-02, 1.529e-03
Same with (x/sinh x)^2 removed: 1.895, 1.634
Nonparabolic estimate C HH, 300 K: 4.734e-29 cm^6/s
Nonparabolic estimate C LH, 300 K: 2.718e-29 cm^6/s
Sheet density of each carrier: 1.40e+12 cm^-2
Degenerate C HH, 300 K: 6.684e-28 cm^6/s
Auger lifetime HH at this density: 0.374 ns
Barrier mass changes E0 by: -24.23 meV
Second subband spacing / kT at 300 K: 6.334
rms momentum transfer q at 300 K: 0.3115 1/nm
Plasma energy at rms q: 77.64 meV
Squared plasma / transferred energy: 0.008796
Perturbative LH weight in HH at thermal k: 0.05116
E0(HH) above L valley (rough 0.5 eV): 0.4004 eV
```
